Dear colleague,

The argument labelled W1 to W4 below is wrong, and so is its answer. It infers the symmetry of the S matrix from unitarity alone, and it gives a hydrogen atom excited by electron impact a dipole that points the wrong way. The conventions and the model that precede it are sound, and I use them again for the repair.

Conventions

I take a fixed proton, nonrelativistic electrons without spin forces or exchange, and no external field. Lengths are in Bohr radii a₀ and energies in rydbergs (Ry) unless a unit is written. I keep the states 1s, 2s and 2p and total orbital angular momentum L = 0, so every result for the atom refers to this partial wave. Channels 1, 2, 3 belong to 1s, 2s, 2p, with projectile angular momenta l₁ = l₂ = 0 and l₃ = 1. The n = 2 threshold lies at 3/4 Ry = 10.20 eV. At an incident energy of 10.3 eV all three channels are open, with wave numbers k₁ = 0.870 and k₂ = k₃ = k = 0.0839.

Let r be the projectile's distance from the proton and z the coordinate of the atomic electron along the projectile's direction. The channel functions Φⱼ are the real orbitals |1s⟩, |2s⟩, |2p⟩ divided by √(4π), with |2p⟩ directed along z and signed so that ⟨2s|z|2p⟩ = −3. For the wave function Σⱼ Φⱼuⱼ/r the close-coupling equations are

uⱼ″ + [kⱼ² − lⱼ(lⱼ+1)/r²]uⱼ = Σₘ Uⱼₘuₘ.   (1)

A prime means d/dr; *, ᵀ and † will mean complex conjugate, transpose and adjoint. U is the matrix of the projectile's Coulomb interaction with the atom. At large r this interaction begins with 2z/r², so U₂₃ → −6/r². With θⱼ = kⱼr − lⱼπ/2, a unit incoming wave in channel m defines column m of S:

uⱼ → kⱼ^(−1/2) [δⱼₘ exp(−iθⱼ) − Sⱼₘ exp(iθⱼ)].   (2)

I call this the real basis. In a second, phased basis, marked by a tilde, Φ₃ is replaced by iΦ₃. With D = diag(1, 1, i),

Ũ = D†UD,   S̃ = D†SD,   so that S̃₁₃ = iS₁₃ and S̃₃₁ = −iS₃₁.   (3)

Suppose you detect the scattered electron after excitation from 1s. The outgoing wave in channel 3 carries the factor exp(−iπ/2) = −i, so the atom is left in a state proportional to |2s⟩ + q|2p⟩, with

q = −iS₃₁/S₂₁ = S̃₃₁/S̃₂₁,   ⟨z⟩ = −6 Re q/(1 + |q|²).   (4)

A positive ⟨z⟩ means that the atomic electron leans toward the departing one.

A solvable model

Outside a radius a I keep U₂₃ = U₃₂ = −6/r² and set the other elements of U to zero. I replace the interior by the boundary condition u′(a) = Gu(a), with G₁₂ = G₂₁ = g and all other elements zero; G is the same in both bases. The values a = 4 and g = 0.1 are assumed, and the amplitudes that follow are the model's.

In the real basis the pair v = (u₂, u₃) obeys v″ + k²v = Λv/r², where Λ has the rows (0, −6) and (−6, 2). Its eigenvalues and eigenvectors are

λ₋ = 1 − √37,   e₋ = (cos β, sin β),
λ₊ = 1 + √37,   e₊ = (sin β, −cos β),

with tan 2β = 6 and 0 < β < π/4. The components w₋ and w₊ of v along these vectors decouple for r > a, the first being attracted and the second repelled. Each has an outgoing solution

h(r) = √(πr/2) exp[iπ(2ν + 1)/4] H_ν(kr) → k^(−1/2) exp(ikr),

where H_ν is the Hankel function of the first kind and ν = √(λ + 1/4). Write w = αh* − bh, with incoming amplitude α and outgoing amplitude b. Since h*h′ − hh*′ = 2i, eliminating b gives

w = (2iα + hw′)/h′.   (5)

At r = a the boundary condition reads

w₋′ = gu₁ cos β,   w₊′ = gu₁ sin β,   u₁′ = g(w₋ cos β + w₊ sin β).   (6)

Inserting (5) into the last of these shows that incoming n = 2 waves drive channel 1 through the combination α₋ + ρα₊, where

ρ = tan β · h₋′(a)/h₊′(a).

At our energy |ρ| = 0.0075. As k → 0, h₊′(a) grows as k^(−ν₊), with ν₊ = 2.71, while h₋′(a) stays bounded because ν₋ is imaginary. Hence ρ → 0 at threshold.

A unit incoming wave in phased channel 2 has v = (1, 0) k^(−1/2) exp(−ikr) at large r. In phased channel 3 the vector is (0, −1), because the i of the basis multiplies the i from exp(−iθ₃). Projecting these two vectors on e₋ and e₊ gives the ratio of the de-excitation amplitudes:

S̃₁₃/S̃₁₂ = −t,   t = (sin β − ρ cos β)/(cos β + ρ sin β).   (7)

At our energy t has real part 0.856 and imaginary part 0.0089; at threshold t → tan β.

The wrong attempt

The aim is to get the excitation ratio q from the de-excitation ratio (7) without solving the equations again.

W1. Ũ is Hermitian, so flux is conserved and S̃ is unitary.

W2. A unitary matrix has orthonormal eigenvectors and eigenvalues of modulus one. With the eigenvectors as the columns of O and the eigenvalues in the diagonal matrix Δ, we have S̃ = OΔOᵀ.

W3. OΔOᵀ equals its transpose, so S̃₂₁ = S̃₁₂ and S̃₃₁ = S̃₁₃.

W4. Therefore q = −t, and (4) gives the wrong answer ⟨z⟩ = +2.96 a₀, tending to +18/√37 at threshold: the atomic electron would lean toward the departing one.

The symptom

Nothing in W1 to W3 refers to the choice of basis, so you can run the same lines in the real basis. There (3) and (7) give S₁₃/S₁₂ = it. Symmetry then gives S₃₁/S₂₁ = it, and (4) gives q = +t, which reverses ⟨z⟩. The same reasoning has produced opposite values of an observable, although nothing changed except the phase of one basis function. That cannot happen in a valid argument.

The outgoing flux shows which value to reject. In the state |2s⟩ + q|2p⟩ the share of the repulsive component is

f₊ = |sin β − q cos β|²/(1 + |q|²).   (8)

For q = −t this tends to sin²2β = 36/37 at threshold. Nearly all the slow electrons would thus leave through the barrier λ₊/r², which at our energy exceeds k² from r = a out to r = 31.7. But in excitation α₋ = α₊ = 0, so w′ = −bh′, and the first two conditions in (6) give b₊/b₋ = ρ. The true share is |ρ|²/(1 + |ρ|²), which vanishes at threshold.

The faulty line

The fault is in W2. Orthonormality of complex vectors means O†O = 1, and the spectral theorem gives S̃ = OΔO†. Writing Oᵀ for O† assumes that the eigenvectors can be chosen real, and unitarity does not supply that. The matrix that sends channel 1 to 2, 2 to 3 and 3 to 1 is unitary, yet its 21 element is 1 and its 12 element is 0. Unitarity alone therefore does not even make the two probabilities equal.

The mended derivation

Let U in (1) be Hermitian, no more singular than 1/r at the origin, and falling at least as fast as 1/r² at infinity. Let F be a square matrix whose columns are independent solutions, regular at the origin or, in the model, obeying the condition at r = a. Form the two matrix Wronskians

X = F†F′ − F′†F,   Y = FᵀF′ − F′ᵀF.

Both vanish at the inner end: at the origin because F = 0 and F′ is finite, and in the model because G is real and symmetric. On differentiating and using (1), the real diagonal terms cancel and leave

X′ = F†(U − U†)F,   Y′ = Fᵀ(U − Uᵀ)F.   (9)

Let s and c be the diagonal matrices with elements kⱼ^(−1/2) sin θⱼ and kⱼ^(−1/2) cos θⱼ. The factors kⱼ^(−1/2) make cs′ − sc′ the unit matrix. At large r, F → sA + cB with constant matrices A and B. I take an energy at which A is invertible and multiply F on the right by A⁻¹, so that

F → s + cK,   K = BA⁻¹.

Substitution gives X → K† − K and Y → Kᵀ − K. Integrating (9) over the whole radial range then yields two separate statements:

K† = K,   Kᵀ − K = ∫ Fᵀ(U − Uᵀ)F dr.   (10)

The first follows from Hermiticity and expresses flux conservation. The second makes K symmetric if U is symmetric, which for a Hermitian U means real. For real symmetric U, then, K is both Hermitian and symmetric, and hence real. If closed channels are added, their decaying components contribute nothing to X and Y at infinity, and the same conclusions hold for the K of the open channels.

To reach S, write the sines and cosines as exponentials. With k^(−1/2) and θ read here as diagonal matrices,

s + cK = (i/2) k^(−1/2) [exp(−iθ)(1 − iK) − exp(iθ)(1 + iK)].

A Hermitian K has real eigenvalues, so 1 − iK is invertible, and comparison with (2) gives

S = (1 + iK)(1 − iK)⁻¹.   (11)

Its adjoint is (1 + iK)⁻¹(1 − iK), which is its inverse, so S is unitary. Writing (11) as S = 2(1 − iK)⁻¹ − 1 gives

S − Sᵀ = 2i(1 − iK)⁻¹(K − Kᵀ)(1 − iKᵀ)⁻¹.

Thus S is symmetric if and only if K is, and a real symmetric U makes S both unitary and symmetric.

The reality of U is where time reversal enters. Without spin, time reversal is complex conjugation of the wave function. It leaves the Coulomb interaction and each real Φⱼ unchanged, so U is real and S = Sᵀ in the real basis. The phased function iΦ₃ changes sign under conjugation. Correspondingly Ũ₂₃ = −6i/r² and Ũ₃₂ = +6i/r² in the model: Ũ is Hermitian but not symmetric, and (10) no longer forces K to be symmetric. Transforming S = Sᵀ with (3) gives the rule that replaces W3:

S̃ᵀ = D²S̃D²,   so that S̃₂₁ = S̃₁₂ and S̃₃₁ = −S̃₁₃.   (12)

With (7) this gives q = +t. The resulting state is proportional to e₋ + ρe₊, in agreement with the ratio b₊/b₋ = ρ found directly from (6).

The size of the error

By (12), the slip replaces q with −q for any real symmetric U in these three channels. It reverses ⟨z⟩, so the error is twice the magnitude of the true value. It also interchanges the populations of the two n = 2 states (|2s⟩ ∓ |2p⟩)/√2, which have ⟨z⟩ = ±3. The one that leans toward the departing electron has the population p = 1/2 + ⟨z⟩/6. For the model at 10.3 eV, equations (4), (7) and (8) give:

Displacement ⟨z⟩: correct −2.96 a₀, wrong +2.96 a₀.
Population p: correct 0.0060, wrong 0.994.
Repulsive share f₊: correct 5.6 × 10⁻⁵, wrong 0.975.

The error in ⟨z⟩ is 5.93 a₀. At threshold the correct value tends to −18/√37 = −2.96 in units of a₀, and the error to 36/√37 = 5.92; these limits contain neither a nor g. The atomic electron leans away from the departing one.

The probabilities |S̃₂₁|² and |S̃₃₁|² are untouched by the change of sign, so the separate 2s and 2p cross sections of this partial wave cannot reveal the slip. To tell the two answers apart you need a quantity that, like ⟨z⟩, contains the interference between 2s and 2p.